**Fröhlich coupling of GaAs and its weak-coupling tests**

The program evaluates $\alpha=[e^2/(4\pi\varepsilon_0\hbar)]\sqrt{m/(2\hbar\omega)}\,(1/\varepsilon_\infty-1/\varepsilon_s)$, where $m$ is the band mass, $\hbar\omega$ the LO phonon energy, and $\varepsilon_\infty$ and $\varepsilon_s$ the permittivities with fixed and relaxed ions. For the rounded GaAs inputs it prints $\alpha=0.0716$, with a range of 0.0643 to 0.0789 when both permittivities are shifted by 0.1 in opposite directions. It asserts that the electron–phonon vertex reproduces static screening, and that the factor $1/\varepsilon_\infty-1/\varepsilon_s$ agrees with the integrated loss spectrum of a weakly damped polar oscillator. Numerical integrals test the second-order energy $-\alpha\hbar\omega$, the phonon number $\alpha/2$, the mass coefficient $1/6$, and the absorption and emission rates. The fourth-order algebra is tested by diagonalizing a three-mode model, and the continuum coefficient by a separate integration of the unsimplified path sum. The fourth-order energy is 0.0011 of the second-order energy. At 300 K the largest golden-rule rate in the parabolic-band model is $0.16\,\omega$, so the rate is small compared with the phonon frequency, but by a smaller margin than the ground-state correction suggests.

## Check in Python

```python
# Result under test: the Frohlich coupling
# alpha = e^2/(4 pi eps0 hbar) sqrt(m/(2 hbar omega)) (1/eps_inf - 1/eps_s)
# is near 0.07 for GaAs, and its perturbative effects are small.
# m: band mass; omega: LO angular frequency; eps_inf, eps_s: relative
# permittivities with clamped and relaxed ions. The vertex |V_k|^2 times
# the crystal volume is called vertex(k), in J^2 m^3.
# Reduced units: energy hbar*omega, length sqrt(hbar/(2 m omega)).
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

hbar, charge, eps0 = const.hbar, const.e, const.epsilon_0
mass_ratio, phonon_mev = 0.067, 36.0
eps_inf, eps_s, temperature = 10.9, 12.9, 300.0
mass = mass_ratio * const.m_e
phonon_energy = phonon_mev * 1e-3 * charge
omega = phonon_energy / hbar
contrast = 1 / eps_inf - 1 / eps_s
length = np.sqrt(hbar / (2 * mass * omega))


def coupling(high, static):
    return (charge**2 / (4 * np.pi * eps0 * hbar)
            * np.sqrt(mass / (2 * phonon_energy)) * (1 / high - 1 / static))


def vertex(k):
    return phonon_energy * charge**2 * contrast / (2 * eps0 * k**2)


alpha = coupling(eps_inf, eps_s)
alpha_low = coupling(eps_inf + 0.1, eps_s - 0.1)
alpha_high = coupling(eps_inf - 0.1, eps_s + 0.1)
assert 0.06 < alpha_low < alpha < alpha_high < 0.08

# Static electrons: the phonon-mediated energy must complete the screening.
distance = 5e-9


def static_integrand(y):
    k = y / distance
    return (-2 * 4 * np.pi * k**2 / (2 * np.pi)**3
            * vertex(k) / phonon_energy / distance)


near = quad(lambda y: static_integrand(y) * np.sin(y) / y, 0, 1)[0]
# The prefactor is independent of y, so the tail is an oscillatory integral.
tail = static_integrand(1.0) * quad(lambda y: 1 / y, 1, np.inf,
                                   weight='sin', wvar=1)[0]
bare = charge**2 / (4 * np.pi * eps0 * distance)
assert abs((bare / eps_inf + near + tail) / (bare / eps_s) - 1) < 1e-7

# Loss spectrum of a weakly damped polar oscillator, frequency unit omega.
to_squared = eps_inf / eps_s
damping = 1e-3


def loss(frequency):
    epsilon = eps_inf + (eps_s - eps_inf) * to_squared / (
        to_squared - frequency**2 - 1j * damping * frequency)
    return -(1 / epsilon).imag


edges = [0, 0.9, 0.99, 1.01, 1.1, 2, 50]
loss_weight = sum(quad(loss, a, b, limit=200)[0]
                  for a, b in zip(edges[:-1], edges[1:]))
# Finite damping shifts the weight by a relative amount of order damping.
assert abs(2 * loss_weight / np.pi / contrast - 1) < 2e-3


# Second-order energy and phonon number directly from the SI vertex.
def phonon_sum(power):
    def integrand(y):
        k = y / length
        gap = phonon_energy + hbar**2 * k**2 / (2 * mass)
        density = 4 * np.pi * k**2 / (2 * np.pi)**3 / length
        return density * vertex(k) / gap**power * phonon_energy**(power - 2)
    return quad(integrand, 0, np.inf)[0]


second_order = -phonon_sum(1)
phonon_number = phonon_sum(2)
assert abs(second_order / (-alpha) - 1) < 1e-7
assert abs(phonon_number / (alpha / 2) - 1) < 1e-7


# Momentum dependence of the second-order shift, divided by -alpha.
def moving_shift(momentum):
    def integrand(k):
        return (np.arctanh(2 * k * momentum / (1 + k**2))
                / (2 * k * momentum))
    return 2 / np.pi * quad(integrand, 0, np.inf, epsabs=1e-11)[0]


curvature = (moving_shift(0.05) - 1) / 0.05**2
# Finite momentum leaves a small quartic term in the difference.
assert abs(curvature - 1 / 6) < 1e-3

# Fourth-order algebra tested by diagonalizing a three-mode model at P = 0.
modes = np.array([[0.7, 0, 0], [-0.3, 0.9, 0], [0.2, -0.5, 1.1]])
strengths = np.array([1.0, 0.8, 1.2])
states = [s for s in itertools.product(range(5), repeat=3) if sum(s) <= 4]
index = {state: i for i, state in enumerate(states)}
free = np.diag([sum(s) + np.sum((np.array(s) @ modes)**2) for s in states])
interaction = np.zeros_like(free, dtype=float)
for state in states:
    for j in range(3):
        raised = list(state)
        raised[j] += 1
        raised = tuple(raised)
        if raised in index:
            a, b = index[state], index[raised]
            interaction[a, b] = strengths[j] * np.sqrt(raised[j])
            interaction[b, a] = interaction[a, b]
gaps = 1 + np.sum(modes**2, axis=1)
model_second = -np.sum(strengths**2 / gaps)
model_fourth = 0.0
for i in range(3):
    for j in range(3):
        gap_sum = gaps[i] + gaps[j]
        overlap = 2 * modes[i] @ modes[j]
        model_fourth += (0.5 * strengths[i]**2 * strengths[j]**2 * gap_sum
                         / (gaps[i] * gaps[j])**2
                         * overlap / (gap_sum + overlap))


def fourth_estimate(g):
    energy = np.linalg.eigvalsh(free + g * interaction)[0]
    return (energy - model_second * g**2) / g**4


extrapolated = (4 * fourth_estimate(0.025) - fourth_estimate(0.05)) / 3
assert abs(extrapolated / model_fourth - 1) < 1e-3


# Continuum fourth-order coefficient; k = tan(theta) maps the half-line.
def radial_grid(count):
    node, weight = np.polynomial.legendre.leggauss(count)
    theta = np.pi / 4 * (node + 1)
    k = np.tan(theta)
    return k, np.pi / 4 * weight * (1 + k**2)


def reduced_coefficient(count):
    k, w = radial_grid(count)
    dk, dq = 1 + k[:, None]**2, 1 + k[None, :]**2
    total = dk + dq
    t = 2 * k[:, None] * k[None, :] / total
    value = total / (dk * dq)**2 * (1 - np.arctanh(t) / t)
    return -2 / np.pi**2 * np.sum(w[:, None] * w[None, :] * value)


def path_coefficient(count, angles):
    k, w = radial_grid(count)
    cosine, angle_weight = np.polynomial.legendre.leggauss(angles)
    dk, dq = 1 + k[:, None]**2, 1 + k[None, :]**2
    value = np.zeros((count, count))
    for c, aw in zip(cosine, angle_weight):
        pair = dk + dq + 2 * k[:, None] * k[None, :] * c
        value += aw / 2 * (1 / (dk**2 * dq) - 1 / (dk**2 * pair)
                           - 1 / (dk * dq * pair))
    return -4 / np.pi**2 * np.sum(w[:, None] * w[None, :] * value)


fourth_coefficient = reduced_coefficient(160)
assert abs(fourth_coefficient - reduced_coefficient(80)) < 1e-5
# The angular peak at large equal momenta limits the direct quadrature.
assert abs(fourth_coefficient - path_coefficient(80, 80)) < 1e-4

# Golden-rule rates: formula against an integral over the final direction.
bose = 1 / np.expm1(phonon_energy / (const.k * temperature))


def absorption_rate(x):
    return 2 * alpha * omega * bose * np.arcsinh(np.sqrt(x)) / np.sqrt(x)


def emission_rate(x):
    root = np.sqrt(np.maximum(x, 1))
    return 2 * alpha * omega * (bose + 1) * np.arccosh(root) / root


def direct_rate(x, change, occupation):
    initial = np.sqrt(2 * mass * x * phonon_energy) / hbar
    final = np.sqrt(2 * mass * (x + change) * phonon_energy) / hbar

    def integrand(c):
        transfer = np.sqrt(initial**2 + final**2 - 2 * initial * final * c)
        return vertex(transfer) / (phonon_energy**2 * length**3)

    angular = quad(integrand, -1, 1)[0] * phonon_energy**2 * length**3
    density = mass * final / (hbar**2 * (2 * np.pi)**2)
    return 2 * np.pi / hbar * occupation * density * angular


for energy in (0.5, 2.0):
    assert abs(direct_rate(energy, 1, bose) / absorption_rate(energy) - 1) < 1e-7
for energy in (1.2, 2.0, 5.0):
    assert abs(direct_rate(energy, -1, bose + 1)
               / emission_rate(energy) - 1) < 1e-7

energies = np.linspace(0.001, 30, 60001)
widths = (absorption_rate(energies) + emission_rate(energies)) / omega
peak = np.argmax(widths)
assert widths[peak] < 0.25
assert fourth_coefficient * alpha < 0.01

print(f"band mass / electron mass: {mass_ratio:.3f}")
print(f"LO phonon energy: {phonon_mev:.1f} meV")
print(f"LO angular frequency: {omega:.4e} rad/s")
print(f"eps_inf: {eps_inf:.1f}")
print(f"eps_s: {eps_s:.1f}")
print(f"1/eps_inf: {1 / eps_inf:.6f}")
print(f"1/eps_s: {1 / eps_s:.6f}")
print(f"difference of reciprocals: {contrast:.6f}")
velocity = charge**2 / (4 * np.pi * eps0 * hbar)
print(f"e^2/(4 pi eps0 hbar): {velocity:.5e} m/s")
slowness = np.sqrt(mass / (2 * phonon_energy))
print(f"sqrt(m/(2 hbar omega)): {slowness:.5e} s/m")
print(f"product of these two factors: {velocity * slowness:.4f}")
print(f"Frohlich alpha: {alpha:.4f}")
print(f"alpha, eps_inf +0.1 and eps_s -0.1: {alpha_low:.4f}")
print(f"alpha, eps_inf -0.1 and eps_s +0.1: {alpha_high:.4f}")
print(f"polaron length: {length * 1e9:.3f} nm")
print(f"second-order energy: {second_order * phonon_mev:.3f} meV")
print(f"mean phonon number, leading order: {phonon_number:.4f}")
print(f"mass increase alpha/6: {100 * alpha / 6:.2f} percent")
print(f"fourth-order coefficient c: {fourth_coefficient:.5f}")
fourth_mev = -fourth_coefficient * alpha**2 * phonon_mev
print(f"fourth-order energy: {fourth_mev:.5f} meV")
print(f"fourth/second-order energy: {fourth_coefficient * alpha:.5f}")
print(f"temperature: {temperature:.0f} K")
print(f"Bose number: {bose:.4f}")
print(f"absorption rate at E = 0.5 hbar omega: {absorption_rate(0.5):.3e} 1/s")
print(f"absorption rate at E = 2 hbar omega: {absorption_rate(2.0):.3e} 1/s")
print(f"emission rate at E = 2 hbar omega: {emission_rate(2.0):.3e} 1/s")
print(f"largest total Gamma/omega: {widths[peak]:.4f}")
print(f"energy at largest rate / hbar omega: {energies[peak]:.2f}")
print(f"largest hbar Gamma: {widths[peak] * phonon_mev:.2f} meV")
print("all good")
```

Running it gives:

```
band mass / electron mass: 0.067
LO phonon energy: 36.0 meV
LO angular frequency: 5.4694e+13 rad/s
eps_inf: 10.9
eps_s: 12.9
1/eps_inf: 0.091743
1/eps_s: 0.077519
difference of reciprocals: 0.014224
e^2/(4 pi eps0 hbar): 2.18769e+06 m/s
sqrt(m/(2 hbar omega)): 2.30017e-06 s/m
product of these two factors: 5.0321
Frohlich alpha: 0.0716
alpha, eps_inf +0.1 and eps_s -0.1: 0.0643
alpha, eps_inf -0.1 and eps_s +0.1: 0.0789
polaron length: 3.974 nm
second-order energy: -2.577 meV
mean phonon number, leading order: 0.0358
mass increase alpha/6: 1.19 percent
fourth-order coefficient c: 0.01592
fourth-order energy: -0.00294 meV
fourth/second-order energy: 0.00114
temperature: 300 K
Bose number: 0.3306
absorption rate at E = 0.5 hbar omega: 2.410e+12 1/s
absorption rate at E = 2 hbar omega: 2.098e+12 1/s
emission rate at E = 2 hbar omega: 6.492e+12 1/s
largest total Gamma/omega: 0.1621
energy at largest rate / hbar omega: 2.90
largest hbar Gamma: 5.83 meV
all good
```
